# Half-cycle mass gains in steady trimethylaluminium and ethylene glycol growth: a numerical check

```python
"""
Result under test: in steady growth from trimethylaluminium (TMA) and ethylene
glycol, with each glycol bonding once in its own half-cycle and all methyl and
OH groups reacting, the mass gain of the TMA half-cycle divided by that of the
glycol half-cycle is
    R = (M_T - 1.5 M_M) / (1.5 (M_G - M_M)), about 0.70.
M_T, M_G, M_M: molar masses of TMA, glycol and methane (g/mol).
x: mean number of OH groups consumed per bound TMA.
Departures from the ideal case:
d: fraction of glycols bonding at both ends in their own half-cycle
f: fraction of methyls left after the TMA step that are buried unreacted
h: fraction of surface OH groups buried unreacted in the TMA step
w: dissolved TMA per bound Al, weighed after the TMA step, lost in the next
The check is a lattice simulation in which x is not imposed, with the film
weighed from the fragments that it contains.
"""
import numpy as np
from scipy.constants import N_A

# Standard atomic weights, g/mol
H, C, O, AL = 1.008, 12.011, 15.999, 26.982
M_T = AL + 3 * C + 9 * H
M_G = 2 * C + 6 * H + 2 * O
M_M = C + 4 * H
SIDE = 120
SITES = SIDE * SIDE


def balance(d=0.0, f=0.0, h=0.0, w=0.0):
    """Derived steady-state formula, all quantities per bound Al."""
    q = (1 - h) * (1 - f) * (1 - d) / (1 + d)
    x = 3 * q / (1 + q)
    reacted_methyl = (1 - f) * (3 - x)
    glycol = reacted_methyl / (1 + d)
    gain_t = M_T - x * M_M + w * M_T
    gain_g = glycol * M_G - reacted_methyl * M_M - w * M_T
    return x, glycol, gain_t, gain_g


def neighbours(site):
    row, col = divmod(site, SIDE)
    return (((row + 1) % SIDE) * SIDE + col,
            ((row - 1) % SIDE) * SIDE + col,
            row * SIDE + (col + 1) % SIDE,
            row * SIDE + (col - 1) % SIDE)


NEIGHBOURS = [neighbours(site) for site in range(SITES)]


def bind_tma(oh_sites, rng):
    """TMA lands on an OH and also takes up to two neighbouring OH groups."""
    occupied = [False] * SITES
    for site in oh_sites:
        occupied[site] = True
    bound = 0
    for site in rng.permutation(oh_sites):
        if not occupied[site]:
            continue
        occupied[site] = False
        bound += 1
        extra = 0
        for other in NEIGHBOURS[site]:
            if occupied[other] and extra < 2:
                occupied[other] = False
                extra += 1
    return bound


def grow(oh_sites, cycles, d=0.0, f=0.0, h=0.0, w=0.0, seed=1):
    """Rows: TMA gain, glycol gain, bound TMA, OH consumed, glycols, final OH."""
    rng = np.random.default_rng(seed)
    oh_sites = np.array(oh_sites, dtype=int)
    n_al = n_methyl = n_link = 0
    n_hydroxyl = len(oh_sites)

    def film_mass(dissolved):
        return (n_al * AL + n_methyl * (C + 3 * H)
                + n_link * (2 * C + 4 * H + 2 * O)
                + n_hydroxyl * H + dissolved * M_T)

    records = []
    for _ in range(cycles):
        mass_start = film_mass(0)
        buried_oh = int(rng.binomial(len(oh_sites), h))
        reactive = rng.permutation(oh_sites)[buried_oh:]
        bound = bind_tma(reactive, rng)
        methyl_left = 3 * bound - len(reactive)
        n_al += bound
        n_methyl += methyl_left
        n_hydroxyl -= len(reactive)
        mass_middle = film_mass(w * bound)

        available = int(rng.binomial(methyl_left, 1 - f))
        twice = rng.random(available) < d
        used = np.cumsum(1 + twice.astype(int))
        glycols = int(np.searchsorted(used, available, side="right"))
        doubles = int(twice[:glycols].sum())
        glycols += available - glycols - doubles
        n_methyl -= available
        n_link += glycols
        new_oh = glycols - doubles
        n_hydroxyl += new_oh
        mass_end = film_mass(0)
        oh_sites = rng.choice(SITES, size=new_oh, replace=False)
        records.append((mass_middle - mass_start, mass_end - mass_middle,
                        bound, len(reactive), glycols, new_oh))
    return np.array(records, dtype=float)


def random_start(coverage, seed=7):
    rng = np.random.default_rng(seed)
    return rng.choice(SITES, size=int(coverage * SITES), replace=False)


# Ideal case: formula and the composition of the finished film
x_ideal, g_ideal, t_ideal, e_ideal = balance()
ratio = t_ideal / e_ideal
repeat_mass = AL + 1.5 * (2 * C + 4 * H + 2 * O)
assert abs(t_ideal + e_ideal - repeat_mass) < 1e-9
assert abs(ratio - 0.70) < 0.005

# Steady state must emerge from both low and high starting coverage
ideal_runs = []
for start in (0.05, 0.60):
    steady = grow(random_start(start), 80)[30:]
    total = steady.sum(axis=0)
    sim_x = total[3] / total[2]
    sim_ratio = total[0] / total[1]
    sim_coverage = steady[:, 5].mean() / SITES
    assert abs(sim_x - 1.5) < 0.003
    assert abs(sim_ratio - ratio) < 0.003
    ideal_runs.append((start, sim_x, sim_ratio, sim_coverage))
assert abs(ideal_runs[0][3] - ideal_runs[1][3]) < 0.01

# Single cycles on isolated OH groups (x = 1) and isolated OH pairs (x = 2)
singles = [r * SIDE + c for r in range(0, SIDE, 3) for c in range(0, SIDE, 3)]
pairs = singles + [site + 1 for site in singles]
unsteady = []
for x_fixed, start_sites in ((1, singles), (2, pairs)):
    one = grow(start_sites, 1)[0]
    factor = one[5] / len(start_sites)
    expected = (M_T - x_fixed * M_M) / ((3 - x_fixed) * (M_G - M_M))
    assert abs(one[3] / one[2] - x_fixed) < 1e-12
    assert abs(factor - (3 - x_fixed) / x_fixed) < 1e-12
    assert abs(one[0] / one[1] - expected) < 1e-9
    unsteady.append((x_fixed, factor, one[0] / one[1]))

# Departures from the ideal case, each against its own simulation;
# the tolerance covers the sampling noise of about 1e5 molecules
cases = [("10% double bonding", dict(d=0.10)),
         ("5% buried methyl", dict(f=0.05)),
         ("5% buried OH", dict(h=0.05)),
         ("5% dissolved TMA", dict(w=0.05)),
         ("all four together", dict(d=0.10, f=0.05, h=0.05, w=0.05))]
effects = []
for number, (name, options) in enumerate(cases):
    total = grow(random_start(0.3), 80, seed=20 + number,
                 **options)[30:].sum(axis=0)
    x_now, g_now, t_now, e_now = balance(**options)
    sim_ratio = total[0] / total[1]
    assert abs(total[3] / total[2] - x_now) < 0.008
    assert abs(total[4] / total[2] - g_now) < 0.008
    assert abs(sim_ratio - t_now / e_now) < 0.006
    effects.append((name, x_now, g_now, t_now, e_now, sim_ratio))
assert abs(effects[0][2] - 1.5) < 1e-12

# Growth survives below d = 1/3 and dies above it
d_limit = 1 / 3
x_limit, _, t_limit, e_limit = balance(d=d_limit)
below = grow(random_start(0.3), 80, d=0.28, seed=40)[-1, 5]
above = grow(random_start(0.3), 80, d=0.40, seed=41)[-1, 5]
assert abs(x_limit - 1) < 1e-12
assert below > 100 and above < 10

# Worked example with round parameters
thickness_nm = 0.25
density = 1.5
mass_cycle = thickness_nm * 1e-7 * density * 1e9       # ng/cm2
al_per_nm2 = mass_cycle * 1e-9 / repeat_mass * N_A / 1e14
to_ng = al_per_nm2 * 1e14 / N_A * 1e9                 # g/mol to ng/cm2

print(f"Molar mass of TMA: {M_T:.3f} g/mol")
print(f"Molar mass of ethylene glycol: {M_G:.3f} g/mol")
print(f"Molar mass of methane: {M_M:.3f} g/mol")
print(f"Steady OH consumed per TMA, x: {x_ideal:.3f}")
print(f"Glycols per Al: {g_ideal:.3f}")
print(f"TMA half-cycle gain: {t_ideal:.3f} g per mol Al")
print(f"Glycol half-cycle gain: {e_ideal:.3f} g per mol Al")
print(f"Sum of gains: {t_ideal + e_ideal:.3f} g per mol Al")
print(f"Mass of Al(OC2H4O)1.5: {repeat_mass:.3f} g/mol")
print(f"Ratio TMA/glycol: {ratio:.4f}")
print(f"Inverse ratio glycol/TMA: {1 / ratio:.4f}")
for start, sx, sr, sc in ideal_runs:
    print(f"Simulation from OH coverage {start:.2f}: x {sx:.4f}, "
          f"ratio {sr:.4f}, final mean coverage {sc:.3f}")
for xf, factor, r in unsteady:
    print(f"Unsteady cycle with x = {xf}: OH factor {factor:.2f}, "
          f"ratio {r:.4f}")
print(f"Example thickness per cycle: {thickness_nm:.2f} nm")
print(f"Example film density: {density:.2f} g/cm3")
print(f"Example mass per cycle: {mass_cycle:.2f} ng/cm2")
print(f"Example TMA half-cycle gain: {t_ideal * to_ng:.2f} ng/cm2")
print(f"Example glycol half-cycle gain: {e_ideal * to_ng:.2f} ng/cm2")
print(f"Example Al added per cycle: {al_per_nm2:.2f} per nm2")
print(f"Example surface OH after glycol: {1.5 * al_per_nm2:.2f} per nm2")
print("Neglected effects, at the example's Al per cycle:")
for name, xn, gn, tn, en, sr in effects:
    print(f"{name}: x {xn:.3f}, glycols per Al {gn:.3f}")
    print(f"  gains {tn * to_ng:.2f} and {en * to_ng:.2f} ng/cm2, "
          f"ratio {tn / en:.4f} (simulated {sr:.4f}), "
          f"change {100 * (tn / en / ratio - 1):+.1f} %")
print(f"Largest double-bonding fraction for steady growth: {d_limit:.3f}")
print(f"Ratio at that limit: {t_limit / e_limit:.4f}")
print(f"OH groups after 80 cycles at d = 0.28: {below:.0f}")
print(f"OH groups after 80 cycles at d = 0.40: {above:.0f}")
print("finished without a failed check")
```

Printed output:

```
Molar mass of TMA: 72.087 g/mol
Molar mass of ethylene glycol: 62.068 g/mol
Molar mass of methane: 16.043 g/mol
Steady OH consumed per TMA, x: 1.500
Glycols per Al: 1.500
TMA half-cycle gain: 48.023 g per mol Al
Glycol half-cycle gain: 69.038 g per mol Al
Sum of gains: 117.060 g per mol Al
Mass of Al(OC2H4O)1.5: 117.060 g/mol
Ratio TMA/glycol: 0.6956
Inverse ratio glycol/TMA: 1.4376
Simulation from OH coverage 0.05: x 1.5001, ratio 0.6956, final mean coverage 0.262
Simulation from OH coverage 0.60: x 1.4997, ratio 0.6955, final mean coverage 0.261
Unsteady cycle with x = 1: OH factor 2.00, ratio 0.6088
Unsteady cycle with x = 2: OH factor 0.50, ratio 0.8691
Example thickness per cycle: 0.25 nm
Example film density: 1.50 g/cm3
Example mass per cycle: 37.50 ng/cm2
Example TMA half-cycle gain: 15.38 ng/cm2
Example glycol half-cycle gain: 22.12 ng/cm2
Example Al added per cycle: 1.93 per nm2
Example surface OH after glycol: 2.89 per nm2
Neglected effects, at the example's Al per cycle:
10% double bonding: x 1.350, glycols per Al 1.500
  gains 16.15 and 21.35 ng/cm2, ratio 0.7568 (simulated 0.7561), change +8.8 %
5% buried methyl: x 1.462, glycols per Al 1.462
  gains 15.58 and 21.55 ng/cm2, ratio 0.7231 (simulated 0.7229), change +4.0 %
5% buried OH: x 1.462, glycols per Al 1.538
  gains 15.58 and 22.68 ng/cm2, ratio 0.6869 (simulated 0.6872), change -1.2 %
5% dissolved TMA: x 1.500, glycols per Al 1.500
  gains 16.54 and 20.96 ng/cm2, ratio 0.7890 (simulated 0.7890), change +13.4 %
all four together: x 1.274, glycols per Al 1.490
  gains 17.70 and 20.05 ng/cm2, ratio 0.8826 (simulated 0.8830), change +26.9 %
Largest double-bonding fraction for steady growth: 0.333
Ratio at that limit: 0.9185
OH groups after 80 cycles at d = 0.28: 681
OH groups after 80 cycles at d = 0.40: 0
finished without a failed check
```
